# Unstable Kirkendall plane in a metal bilayer: limits and scaling

## 1. Premises and dimensionless groups

Model system: two wiring-metal films, A on the left and B on the right, in contact at $x=0$.

- $N$ is the atomic fraction of B. Initially $N=0$ for $x<0$ and $N=1$ for $x>0$.
- Molar volumes are equal and constant, vacancies stay in equilibrium, motion is along $x$, and both films count as half-infinite.
- Intrinsic fluxes relative to the lattice are $-D_i c\,\partial N_i/\partial x$, with $c$ the total concentration. Positions refer to the frame of zero net atomic flux.

Zero net flux fixes the lattice velocity:
$$v=(D_B-D_A)\,\frac{\partial N}{\partial x}.$$

The interdiffusion coefficient is $D=(1-N)D_B+ND_A$. The model takes $D$ constant and lets the faster species change at $N=(1+b)/2$, with $|b|<1$:
$$D_B-D_A=aD\,(2N-1-b).$$
Hence
$$D_B=D[1+aN(2N-1-b)],\qquad D_A=D[1-a(1-N)(2N-1-b)].$$

For $a>0$, A is faster on the A-rich side and B on the B-rich side. Minimising both coefficients over $N$ gives the condition for positive diffusivities, $a(1+|b|)^2<8$. For $b=0$ the full allowed range is $-1<a<8$.

The quantities $x,t,D$ form one group, $y=x/\sqrt{4Dt}$. The remaining groups are $a$ and $b$. The diffusion equation gives $N=\tfrac12(1+\operatorname{erf}y)$, so
$$v=\sqrt{\frac Dt}\;\frac{a(\operatorname{erf}y-b)e^{-y^2}}{2\sqrt\pi}.$$

## 2. Velocity construction

Put $\lambda=x/\sqrt t$ and $v=u(\lambda)/\sqrt t$. A marker moves with the lattice, $dx/dt=v$, hence
$$\frac{d\lambda}{d\ln t}=u(\lambda)-\frac{\lambda}{2}.$$

A Kirkendall plane has constant $\lambda=\lambda^*$, so $u(\lambda^*)=\lambda^*/2$. Equivalently, the curve $2tv(x)$ meets the line $x$. Dimensional scaling follows: $x^*\propto\sqrt{Dt}$ and $v^*\propto\sqrt{D/t}$.

Linearise, with $u'=du/d\lambda$ at the plane:
$$\delta\lambda\propto t^{\,u'-1/2},\qquad \delta x\propto t^{\,u'}.$$

| Slope | Distance $\delta x$ | Scaled distance $\delta\lambda$ | Plane |
|---|---|---|---|
| $u'<0$ | shrinks | shrinks | attracting, markers converge |
| $0<u'<1/2$ | grows | shrinks | attracting in $\lambda$ |
| $u'>1/2$ | grows | grows | repelling |

Let $u$ be smooth and bounded, and let every intersection have $u'\neq1/2$. Between neighbouring intersections $u-\lambda/2$ keeps its sign, so attracting and repelling planes alternate. At large $|\lambda|$ the term $-\lambda/2$ dominates, so the outermost planes attract.

In the model a plane obeys
$$y=\frac{a(\operatorname{erf}y-b)e^{-y^2}}{2\sqrt\pi},\qquad u'=\frac{a}{2\pi}e^{-2y^2}-y^2.$$

## 3. Contrast $a$, at $b=0$

**Small $|a|$.** The plane $y=0$ has $u'=a/(2\pi)$. It attracts in $\lambda$ for $a<\pi$, and markers converge in $x$ for $a<0$.

**Threshold.** At $a=\pi$ the slope is $1/2$. Set $\varepsilon=a/\pi-1$ and expand
$$\operatorname{erf}(y)\,e^{-y^2}=\frac{2}{\sqrt\pi}\left(y-\frac43y^3+\dots\right).$$
For small $\varepsilon>0$ two attracting planes appear at $\pm y_s$:
$$y_s\simeq\sqrt{\frac{3\varepsilon}{4}},\qquad u'_s\simeq\frac12-\varepsilon.$$

**Second crossover.** Eliminating $a$ on the outer branch gives
$$u'_s=y_s\left[\frac{e^{-y_s^2}}{\sqrt\pi\operatorname{erf}y_s}-y_s\right].$$
The bracket falls with $y_s$ and vanishes at $y_s=$ 0.620, where $a=$ 5.21. Above this $a$, markers near the outer planes converge in $x$ too.

**Upper end.** As $a\to8$, differentiating the plane condition gives
$$y_s\simeq y_8-\frac{y_8}{8(1-2u'_8)}(8-a),$$
with $y_8=$ 0.847 and $u'_8=$ −0.414, the values at $a=8$.

## 4. Offset $b$, at $a>0$

**Small $|b|$.** At fixed $a\ne\pi$, linearising the plane condition about $y=0$ gives
$$y^*\simeq\frac{\sqrt\pi\,ab}{2(a-\pi)}.$$
For $a\ll\pi$ this becomes $-ab(1+a/\pi)/(2\sqrt\pi)$. The shift changes sign across $a=\pi$. The velocity vanishes at $y\simeq\sqrt\pi\,b/2$, so for $a>\pi$ the repelling plane lies farther out by the factor $a/(a-\pi)$.

**Large $|b|$.** Solve the plane condition for $b$:
$$b=\operatorname{erf}y-\frac{2\sqrt\pi}{a}\,y\,e^{y^2}.$$
For $a>\pi$ the right side has one maximum at positive $y$, at $y_c$, where
$$a\,e^{-2y_c^2}=\pi(1+2y_c^2).$$
Its height is $b_c$. Since the right side is odd in $y$, there are three planes for $|b|<b_c$ and one for $|b|>b_c$. At $|b|=b_c$ the repelling plane merges with an attracting one. Near threshold
$$y_c\simeq\frac{\sqrt\varepsilon}{2},\qquad b_c\simeq\frac{2}{3\sqrt\pi}\,\varepsilon^{3/2}.$$

## 5. Time and initial distance, at $b=0$, $a>\pi$

**Near the repelling plane.** A marker sits at $\delta_0$ at time $t_0$, so $y_0=\delta_0/\sqrt{4Dt_0}$. Let
$$\sigma=\frac{a}{2\pi}-\frac12,\qquad \kappa=\frac{2a}{3\pi}.$$
Then $dy/d\ln t=\sigma y-\kappa y^3+\dots$, and the time to reach a small $y_1$ satisfies
$$\ln\frac{t_1}{t_0}\simeq\frac1\sigma\ln\frac{y_1}{y_0}+\frac{\kappa(y_1^2-y_0^2)}{2\sigma^2}.$$

Extrapolating the first term to $y_s$ defines the escape crossover:
$$t_e=t_0\left(\frac{y_s\sqrt{4Dt_0}}{\delta_0}\right)^{1/\sigma}.$$
Thus $t_e\propto\delta_0^{-1/\sigma}$, and the exponent $1/\sigma=2\pi/(a-\pi)$ diverges at threshold.

**Markers starting at $x_0>0$ at $t=0$.** Here $y$ starts at infinity and falls towards $y_s$. With $\tau=4Dt/x_0^2$, the early displacement follows by integrating $v$ at $x\simeq x_0$:
$$\frac{x-x_0}{x_0}\simeq\frac{a}{4\sqrt\pi}\,\tau^{3/2}e^{-1/\tau}\qquad(\tau\ll1).$$
Late, $x\simeq y_s\sqrt{4Dt}$, with a correction $\propto t^{u'_s}$. The two leading laws cross at $t_\times=x_0^2/(4Dy_s^2)$.

These markers cannot cross $y_s$. By symmetry, none starting at $x_0\neq0$ reaches the repelling plane.

## 6. Numbers for the bilayer

All parameters are assumed for the model: $D=$ 10⁻¹⁸ m²/s, $a=$ 6, film thickness $h=$ 1000 nm, $t_0=$ 60 s, $\delta_0=$ 0.5 nm, $x_0=$ 50 nm and an anneal of 3600 s. First take $b=0$.

| Quantity | Value |
|---|---|
| $D_A/D_B$ at $N=1/4$ | 13.0 |
| $D_B/D_A$ at $N=3/4$ | 13.0 |
| $u'$ at the repelling plane | 0.955 |
| $y_s$ | 0.702 |
| $u'_s$ | −0.137 |
| $N$ at the attracting planes | 0.160 and 0.840 |
| distance between attracting planes after the anneal | 169 nm |
| speed of each attracting plane then | 0.0117 nm/s |
| $t_\times$ | 1270 s |
| $t_e$ | 5.23 × 10⁴ s |

- **Escape.** The marker starts at $y_0=$ 0.0323. The full equation takes it to $y_s/2$ at 1.76 × 10⁴ s, the linear law at 1.14 × 10⁴ s. The cubic term delays the escape. Halving $\delta_0$ multiplies $t_e$ by 4.59.
- **Offset.** For an assumed $b=$ 0.02, the repelling plane lies at $y^*=$ 0.0373, against 0.0372 from the linear formula. The contact plane $y=0$ then lies to its left, so a marker there at $t_0$ drifts to the attracting plane on the A-rich side. The repelling plane disappears at $b_c=$ 0.151, which still meets the positivity condition.
- **Thickness.** The diffusion length $\sqrt{4Dt}$ equals $h$ at 2.50 × 10⁵ s, later than $t_e$. At $t_e$ the half-infinite profile deviates at depth $h$ from its end value by $\tfrac12\operatorname{erfc}(h/\sqrt{4Dt_e})=$ 9.93 × 10⁻⁴.